# Frank's theorem on the paths of fixed orientation during etching: a numerical check

```python
"""
Result under test (Frank's theorem): on a surface etching with normal speed V(n)
that depends only on orientation n, the point of fixed orientation moves on a
straight line parallel to the normal of the reciprocal-rate diagram p = n/V(n),
with velocity w = V n + grad_s V (grad_s: gradient on the unit sphere).
Plane section: theta = angle of the surface normal from [100], tan(tilt) = V'/V,
radius of curvature at fixed theta: R = R0 + side*t*(V + V''),
side = +1 for a widening hole, -1 for a shrinking post (theta: outward normal).
The fronts are computed from the law of normal motion alone, without paths.
Lengths in um, times in min, rates in um/min unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve

V100, V110 = 1.0, 1.5          # rough typical rates, silicon in hot KOH
R0, T_ETCH = 50.0, 10.0
THETA = np.radians(22.5)


def rate(theta, v110=V110):
    return (V100 + v110) / 2 - (v110 - V100) / 2 * np.cos(4 * theta)


def rate_slope(theta, v110=V110):
    return 2 * (v110 - V100) * np.sin(4 * theta)


def rate_second(theta, e=1e-3):
    return (rate(theta + e) - 2 * rate(theta) + rate(theta - e)) / e**2


def diagram_normal(theta, radius, e=1e-5):
    """Outward unit normal of the polar curve r = radius(theta)."""
    def q(a):
        return radius(a) * np.array([np.cos(a), np.sin(a)])
    tx, ty = q(theta + e) - q(theta - e)
    return np.array([ty, -tx]) / np.hypot(tx, ty)


def reciprocal(theta):
    return 1 / rate(theta)


# ---------- plane fronts r(phi, t), spectral in the polar angle phi ----------
N = 512
phi = 2 * np.pi * np.arange(N) / N
k = np.fft.fftfreq(N, 1 / N)
k_der = np.where(np.abs(k) == N // 2, 0, k)


def d_phi(r):
    return np.fft.ifft(1j * k_der * np.fft.fft(r)).real


def rk4(rhs, t, y, dt):
    a = rhs(t, y)
    b = rhs(t + dt / 2, y + dt / 2 * a)
    c = rhs(t + dt / 2, y + dt / 2 * b)
    d = rhs(t + dt, y + dt * c)
    return y + dt / 6 * (a + 2 * b + 2 * c + d)


def evolve(r, t_end, side, pace):
    def rhs(t, r):
        s = d_phi(r)
        theta = phi - np.arctan2(s, r)
        return side * pace(t) * rate(theta) * np.sqrt(1 + (s / r)**2)
    steps, dt = 400, t_end / 400
    fronts = [(0.0, r)]
    for i in range(steps):
        r = rk4(rhs, i * dt, r, dt)
        if (i + 1) % 100 == 0:
            fronts.append(((i + 1) * dt, r))
    return fronts


def point_of_orientation(r, theta):
    c = np.fft.fft(r) / N

    def r_and_slope(a):
        wave = c * np.exp(1j * k * a)
        return wave.sum().real, (1j * k_der * wave).sum().real

    def mismatch(a):
        value, slope = r_and_slope(a)
        return a - np.arctan2(slope, value) - theta
    a = brentq(mismatch, theta - 1, theta + 1, xtol=1e-13)
    return r_and_slope(a)[0] * np.array([np.cos(a), np.sin(a)])


def worst_path_error(fronts, side, pace):
    """Largest relative distance of computed points from the predicted ones."""
    worst = 0.0
    for theta in np.radians([7, 22.5, 31, 45, 80, 200]):
        n = np.array([np.cos(theta), np.sin(theta)])
        nu = diagram_normal(theta, reciprocal)
        start = point_of_orientation(fronts[0][1], theta)
        for t, r in fronts[1:]:
            shift = point_of_orientation(r, theta) - start
            clock = quad(pace, 0, t)[0]
            predicted = side * clock * rate(theta) / (n @ nu) * nu
            error = np.linalg.norm(shift - predicted) / np.linalg.norm(predicted)
            worst = max(worst, error)
    return worst


def steady(t):
    return 1.0


def drifting(t):
    return 1 - 0.05 * t


circle = np.full(N, R0)
irregular = R0 + 2 * np.cos(2 * phi - 0.5) + 0.5 * np.sin(3 * phi)
hole = evolve(circle, T_ETCH, +1, steady)
post = evolve(circle, T_ETCH / 2, -1, steady)
odd_hole = evolve(irregular, 6.0, +1, drifting)
err_hole = worst_path_error(hole, +1, steady)
err_post = worst_path_error(post, -1, steady)
err_odd = worst_path_error(odd_hole, +1, drifting)
assert max(err_hole, err_post, err_odd) < 1e-5

# tilt formula against the geometric normal; the rate diagram tilts the wrong way
tilt = np.arctan(rate_slope(THETA) / rate(THETA))
nu = diagram_normal(THETA, reciprocal)
assert abs(np.arctan2(nu[1], nu[0]) - THETA - tilt) < 1e-7
wrong = diagram_normal(THETA, rate)
wrong_tilt = np.arctan2(wrong[1], wrong[0]) - THETA
assert abs(wrong_tilt + tilt) < 1e-7

# radius of curvature measured on the computed fronts
for fronts, side in ((hole, +1), (post, -1)):
    for t, r in fronts:
        s = d_phi(r)
        measured = (r**2 + s**2)**1.5 / (r**2 + 2 * s**2 - r * d_phi(s))
        for index in (0, N // 8):          # normals along [100] and [110]
            a = phi[index]
            law = R0 + side * t * (rate(a) + rate_second(a))
            assert abs(measured[index] - law) < 1e-2

# ---------- three-dimensional surface z(x, y, t), cubic anisotropy ----------


def rate3(n):
    b = (V110 - V100) / 2
    quartic = n[0]**4 + n[1]**4 + n[2]**4
    return V100 + 4 * b * (1 - quartic) - 0.4 * 27 * (n[0] * n[1] * n[2])**2


def unit(v):
    return v / np.linalg.norm(v)


def diagram_normal3(n, e=1e-5):
    """Normal of the surface n/V(n), and V n + grad_s V, by differences."""
    a = unit(np.cross(n, [0.3, -0.5, 0.8]))
    b = np.cross(n, a)
    tangents, w = [], rate3(n) * n
    for d in (a, b):
        m1, m2 = unit(n + e * d), unit(n - e * d)
        tangents.append((m1 / rate3(m1) - m2 / rate3(m2)) / (2 * e))
        w = w + (rate3(m1) - rate3(m2)) / (2 * e) * d
    normal = unit(np.cross(*tangents))
    return normal * np.sign(normal @ n), w


M = 64
grid = 2 * np.pi * np.arange(M) / M
X, Y = np.meshgrid(grid, grid, indexing="ij")
kk = np.fft.fftfreq(M, 1 / M)
kk[M // 2] = 0
KX, KY = np.meshgrid(kk, kk, indexing="ij")
e3 = unit(np.array([1.0, 2.0, 4.0]))       # mean etching direction in the crystal
e1 = unit(np.cross(e3, [1.0, 0.0, 0.0]))
to_crystal = np.array([e1, np.cross(e3, e1), e3]).T


def rhs3(t, z):
    c = np.fft.fft2(z)
    zx = np.fft.ifft2(1j * KX * c).real
    zy = np.fft.ifft2(1j * KY * c).real
    s = np.sqrt(1 + zx**2 + zy**2)
    n = np.tensordot(to_crystal, np.array([-zx, -zy, np.ones_like(z)]) / s, 1)
    return rate3(n) * s


def height_and_slopes(z, xy):
    wave = np.fft.fft2(z) / M**2 * np.exp(1j * (KX * xy[0] + KY * xy[1]))
    return np.array([wave.sum().real, (1j * KX * wave).sum().real,
                     (1j * KY * wave).sum().real])


z = 0.05 * (np.cos(X) + np.cos(Y) + 0.5 * np.sin(X + Y))
xy0 = np.array([0.7, 0.5])
h0, sx, sy = height_and_slopes(z, xy0)
n3 = to_crystal @ unit(np.array([-sx, -sy, 1.0]))
nu3, w3 = diagram_normal3(n3)
velocity3 = rate3(n3) / (n3 @ nu3) * nu3
assert np.linalg.norm(velocity3 - w3) < 1e-6
err_3d, xy, dt3 = 0.0, xy0, 0.0025
for i in range(60):
    z = rk4(rhs3, 0.0, z, dt3)
    if (i + 1) % 20 == 0:
        xy = fsolve(lambda q: height_and_slopes(z, q)[1:] - [sx, sy], xy, xtol=1e-12)
        shift = to_crystal @ np.append(xy - xy0, height_and_slopes(z, xy)[0] - h0)
        predicted = velocity3 * (i + 1) * dt3
        error = np.linalg.norm(shift - predicted) / np.linalg.norm(predicted)
        err_3d = max(err_3d, error)
assert err_3d < 1e-5
tilt_3d = np.degrees(np.arccos(n3 @ nu3))
assert tilt_3d > 1                          # the path is not along the normal

# a wall normal in the (001) mirror plane has its path in that plane
in_plane, _ = diagram_normal3(np.array([np.cos(THETA), np.sin(THETA), 0.0]))
assert abs(in_plane[2]) < 1e-7 and np.allclose(in_plane[:2], nu, atol=1e-7)

# ---------- worked example ----------
n = np.array([np.cos(THETA), np.sin(THETA)])
tangent = np.array([-n[1], n[0]])
w = rate(THETA) * n + rate_slope(THETA) * tangent
start, end = R0 * n, R0 * n + T_ETCH * w
end_front = point_of_orientation(hole[-1][1], THETA)
assert np.linalg.norm(end - end_front) < 1e-4
naive = start + T_ETCH * rate(THETA) * n
scan = np.linspace(0, np.pi / 2, 20001)
tilts = np.arctan(rate_slope(scan) / rate(scan))
stiff = rate(scan) + rate_second(scan)
loss_hole, loss_post = -R0 / stiff.min(), R0 / stiff.max()
R_110 = R0 + T_ETCH * (rate(np.pi / 4) + rate_second(np.pi / 4))
R_100 = R0 + T_ETCH * (rate(0.0) + rate_second(0.0))

# ---------- neglected effects, rough inputs ----------
wafer, temp = 300.0, 353.0
facet_angle = np.arccos(1 / np.sqrt(3))     # between (001) and (111)
facet_reach = V110 * T_ETCH * np.tan(facet_angle)
atoms_cm3, oh_molar, diff_cm2s = 5e22, 7.0, 5e-5
oh_flux = 2 * V110 * 1e-4 / 60 * atoms_cm3 / const.N_A          # mol/(cm2 s)
half_cm, radius_cm = wafer / 2 * 1e-4, R0 * 1e-4
oh_drop = oh_flux * half_cm**2 / (radius_cm * diff_cm2s) * 1e3  # mol/L
barrier_gap, drift = 0.03, 1.0              # eV, K
k_ev = const.k / const.e
v110_warm = V110 * np.exp(barrier_gap / k_ev * (1 / temp - 1 / (temp + drift)))
tilt_warm = np.arctan(rate_slope(THETA, v110_warm) / rate(THETA, v110_warm))
surface_energy = 1.0                        # J/m2
curvature_shift = surface_energy / (atoms_cm3 * 1e6) / (R_110 * 1e-6 * const.k * temp)

deg = np.degrees
print(f"rate of {{100}} walls (rough input): {V100:.2f} um/min")
print(f"rate of {{110}} walls (rough input): {V110:.2f} um/min")
print(f"model constants A, B: {(V100+V110)/2:.3f}, {(V110-V100)/2:.3f} um/min")
print(f"initial hole radius: {R0:.1f} um; etching time: {T_ETCH:.1f} min")
print(f"followed orientation, from [100]: {deg(THETA):.1f} deg")
print(f"V there: {rate(THETA):.4f} um/min")
print(f"V' there: {rate_slope(THETA):.4f} um/min per rad")
print(f"reciprocal rate there: {1/rate(THETA):.4f} min/um")
print(f"tilt of path from surface normal: {deg(tilt):.2f} deg")
print(f"path direction from [100]: {deg(THETA+tilt):.2f} deg")
print(f"tilt of normal of ordinary rate diagram: {deg(wrong_tilt):.2f} deg")
print(f"path velocity (x, y): {w[0]:.4f}, {w[1]:.4f} um/min")
print(f"path speed: {np.linalg.norm(w):.4f} um/min")
print(f"path length in etching time: {T_ETCH*np.linalg.norm(w):.2f} um")
print(f"start point (x, y): {start[0]:.2f}, {start[1]:.2f} um")
print(f"end point, theorem: {end[0]:.2f}, {end[1]:.2f} um")
print(f"end point, computed front: {end_front[0]:.2f}, {end_front[1]:.2f} um")
print(f"end point if moved along own normal: {naive[0]:.2f}, {naive[1]:.2f} um")
print(f"error of moving along own normal: {np.linalg.norm(naive-end):.2f} um")
print(f"largest tilt: {deg(tilts.max()):.2f} deg at {deg(scan[tilts.argmax()]):.2f} deg")
print(f"V+V'' at [100], [110]: {stiff.max():.3f}, {stiff.min():.3f} um/min")
print(f"hole, final curvature radius at [100]: {R_100:.1f} um")
print(f"hole, final curvature radius at [110]: {R_110:.1f} um")
print(f"hole first loses an orientation ([110]) at: {loss_hole:.1f} min")
print(f"post first loses an orientation ([100]) at: {loss_post:.1f} min")
print(f"worst relative path error, round hole: {err_hole:.1e}")
print(f"worst relative path error, round post: {err_post:.1e}")
print(f"worst relative path error, irregular hole, drifting rates: {err_odd:.1e}")
print(f"worst relative path error, 3D surface: {err_3d:.1e}")
print(f"tilt of path from normal in 3D test: {tilt_3d:.2f} deg")
print(f"wafer thickness: {wafer:.0f} um; bath temperature: {temp:.0f} K")
print(f"angle between (001) and (111): {deg(facet_angle):.2f} deg")
print(f"depth taken by {{111}} facets at each end: {facet_reach:.1f} um")
print(f"wall depth left between them: {wafer-2*facet_reach:.1f} um")
print(f"silicon atom density (rough input): {atoms_cm3:.1e} cm^-3")
print(f"hydroxide (rough input): {oh_molar:.1f} mol/L")
print(f"hydroxide diffusivity (rough input): {diff_cm2s:.1e} cm2/s")
print(f"hydroxide flux into wall: {oh_flux:.2e} mol/(cm2 s)")
print(f"hydroxide drop from hole mouth to mid-depth, stagnant liquid: {oh_drop:.2f} mol/L")
print(f"mouth-to-middle hydroxide drop / bath concentration: {100*oh_drop/oh_molar:.1f} %")
print(f"activation energy gap (rough input): {barrier_gap:.2f} eV")
print(f"change of {{110}}/{{100}} rate ratio for {drift:.0f} K: {100*(v110_warm/V110-1):.2f} %")
print(f"change of path tilt for {drift:.0f} K: {deg(tilt_warm-tilt):.3f} deg")
print(f"surface energy (rough input): {surface_energy:.1f} J/m2")
print(f"curvature shift of chemical potential / kT: {curvature_shift:.1e}")
print("all good")
```

It prints:

```
rate of {100} walls (rough input): 1.00 um/min
rate of {110} walls (rough input): 1.50 um/min
model constants A, B: 1.250, 0.250 um/min
initial hole radius: 50.0 um; etching time: 10.0 min
followed orientation, from [100]: 22.5 deg
V there: 1.2500 um/min
V' there: 1.0000 um/min per rad
reciprocal rate there: 0.8000 min/um
tilt of path from surface normal: 38.66 deg
path direction from [100]: 61.16 deg
tilt of normal of ordinary rate diagram: -38.66 deg
path velocity (x, y): 0.7722, 1.4022 um/min
path speed: 1.6008 um/min
path length in etching time: 16.01 um
start point (x, y): 46.19, 19.13 um
end point, theorem: 53.92, 33.16 um
end point, computed front: 53.92, 33.16 um
end point if moved along own normal: 57.74, 23.92 um
error of moving along own normal: 10.00 um
largest tilt: 39.23 deg at 19.62 deg
V+V'' at [100], [110]: 5.000, -2.500 um/min
hole, final curvature radius at [100]: 100.0 um
hole, final curvature radius at [110]: 25.0 um
hole first loses an orientation ([110]) at: 20.0 min
post first loses an orientation ([100]) at: 10.0 min
worst relative path error, round hole: 3.0e-10
worst relative path error, round post: 2.4e-10
worst relative path error, irregular hole, drifting rates: 2.4e-10
worst relative path error, 3D surface: 1.6e-10
tilt of path from normal in 3D test: 27.64 deg
wafer thickness: 300 um; bath temperature: 353 K
angle between (001) and (111): 54.74 deg
depth taken by {111} facets at each end: 21.2 um
wall depth left between them: 257.6 um
silicon atom density (rough input): 5.0e+22 cm^-3
hydroxide (rough input): 7.0 mol/L
hydroxide diffusivity (rough input): 5.0e-05 cm2/s
hydroxide flux into wall: 4.15e-07 mol/(cm2 s)
hydroxide drop from hole mouth to mid-depth, stagnant liquid: 0.37 mol/L
mouth-to-middle hydroxide drop / bath concentration: 5.3 %
activation energy gap (rough input): 0.03 eV
change of {110}/{100} rate ratio for 1 K: 0.28 %
change of path tilt for 1 K: 0.186 deg
surface energy (rough input): 1.0 J/m2
curvature shift of chemical potential / kT: 1.6e-04
all good
```
